Flat-Island Size of a Compressed Film on Thin Viscous Glass

**Definitions and conventions**

An elastic film of thickness h_f lies on a viscous layer of thickness h_g and viscosity η, which rests on a rigid wafer. The film is patterned into an island of full width L with free edges. Initially it is flat and carries a uniform compressive misfit strain ε > 0. Two processes then compete: the island expands sideways and loses its stress, or it buckles into wrinkles.

Let x lie in the film plane and z point upward from the wafer. The in-plane displacement from the compressed state is u, and the upward deflection is w. With Young modulus E and Poisson ratio ν,

M = E/(1 − ν²), D = M h_f³/12, N = κ M ε h_f.

Here M is the plane-strain modulus, D the bending stiffness and N the compressive force per unit width. For misfit along x alone, κ = 1. For equal misfit along both axes the stress is Eε/(1 − ν) = (1 + ν)Mε, so κ = 1 + ν. Inertia and gravity are dropped, the glass is Newtonian, and the theory is linear in w. A wrinkle has wavenumber k and wavelength λ = 2π/k.

"Far above threshold" needs a meaning. It will turn out that an unbounded film on a purely viscous layer wrinkles at any compression. A finite width sets the strain scale that serves as a threshold here, and being far above it means that L is many wavelengths.

**Back-of-envelope argument**

To relax in a time τ_R, the film must slide at a speed of about εL/τ_R. The glass resists with shear stress ηεL/(h_g τ_R), which acts over a length L. Balancing this drag against the film force Mεh_f gives

τ_R ~ ηL²/(M h_f h_g).

For a wrinkle, bending resists with pressure M h_f³k⁴w, and compression drives with Mεh_f k²w. They are comparable at k ~ √ε/h_f, where the pressure is p ~ Mε²w/h_f. A thin layer carries a flux of about h_g³kp/η, and its divergence raises the film at the rate

w/τ_W ~ h_g³k²p/η ~ h_g³Mε³w/(ηh_f³), so τ_W ~ ηh_f³/(Mε³h_g³).

Setting τ_R = τ_W cancels η and M:

L² ~ h_f⁴/(h_g²ε³), L ~ h_f²/(h_g ε^(3/2)).

Smaller islands relax first and larger ones wrinkle first. The derivation below supplies the prefactor and the limits of validity.

**Lateral relaxation of a strip**

In a thin layer the pressure p does not vary across the thickness h, and the horizontal velocity v obeys η v_zz = p_x. With v = 0 at the wafer and v = u_t at the film,

v = p_x z(z − h)/(2η) + u_t z/h.

The fluid pulls on the film with shear traction −ηv_z at z = h, that is −(ηu_t/h + h p_x/2). The tensile force in the film is M h_f(u_x − ε), and its gradient balances the traction. To linear order h = h_g, so

M h_f u_xx = η u_t/h_g + h_g p_x/2. (1)

For a flat island the pressure term is dropped. What remains is a diffusion equation,

u_t = B u_xx, B = M h_f h_g/η.

A free edge carries no force, so u_x = ε there. The remaining compression ε − u_x obeys the same diffusion equation and vanishes at x = ±L/2. Its slowest mode is cos(πx/L), which decays at the rate Bπ²/L²:

τ_R = ηL²/(π² M h_f h_g). (2)

**Wrinkling**

Integrating v over the layer gives the flux

Q = −h³p_x/(12η) + h u_t/2.

Volume conservation, w_t = −Q_x, becomes to linear order

w_t = h_g³p_xx/(12η) − h_g u_xt/2. (3)

The last term can be neglected for wrinkles. Take p = P cos kx, u = U sin kx and growth rate s. Equation (1) gives U = (h_g kP/2)/(M h_f k² + ηs/h_g). The ratio of the second term of (3) to the first is then at most 3ηs/(M h_f h_g k²). At the fastest wrinkle found below this equals κε(kh_g)²/12, which is much less than one. Stretching of the film's mid-plane is therefore negligible, and the film is treated as a no-slip wall. This also neglects the sliding of the film's underside by (h_f/2)w_x when it bends. In thin glass that sliding speeds growth by a relative amount of about h_f h_g k²/2, or 4κε h_g/h_f at the fastest wrinkle, and it is sized in the worked example.

The film is a beam under compression N, pushed up by the fluid:

p = D w_xxxx + N w_xx.

For w proportional to cos kx this is p = (Dk⁴ − Nk²)w. When compression wins, the pressure is low under the crests, fluid is drawn there, and the crests rise. Since p_xx = −k²p,

s = (h_g³/12η)(Nk⁴ − Dk⁶). (4)

Growth occurs for every k below √(N/D) = √(12κε)/h_f. However small ε is, sufficiently long waves grow, which is why the unbounded film has no threshold. A finite island limits how long the waves can be. The exact onset depends on the edge conditions and the stress profile, but taking one full wave across the width, k = 2π/L, gives the threshold scale

ε_c ≈ π²h_f²/(3κL²).

The fastest wave follows from ds/dk = 0, or 4Nk³ = 6Dk⁵:

k_m² = 2N/(3D) = 8κε/h_f².

There N − Dk_m² = N/3, so the largest rate is

1/τ_W = (h_g³/12η) k_m⁴ N/3 = (h_g³/36η)(64κ²ε²/h_f⁴)(κMεh_f),

τ_W = 9ηh_f³/[16M(κε)³h_g³]. (5)

**Equal times**

For a strip with misfit across its width, κ = 1. Equating (2) and (5),

L² = π² (M h_f h_g/η) · 9ηh_f³/(16Mε³h_g³) = (9π²/16) h_f⁴/(h_g²ε³),

L* = (3π/4) h_f²/(h_g ε^(3/2)). (6)

All rates are proportional to 1/η. A viscosity that drifts during an anneal, but is uniform in space, therefore speeds or slows both processes together and leaves L* unchanged.

The result was compared with a calculation that solves the Stokes equations in the layer, coupled to bending and stretching of the film, without the lubrication approximation. It uses sinusoidal modes, with k = π/L for the relaxation, so it tests the thin-layer approximation rather than the treatment of the free edges. It also keeps the same thin-beam film, coupled to the glass at its mid-plane. Coupling at the underside and allowing shear deformation of the film would lower the prefactor quoted next to about 2.34. For h_f = 30 nm, h_g = 5 nm and ε = 0.2 %, its equal-time width has prefactor 2.3563, against 3π/4 = 2.3562. Raising each of h_f, h_g and ε by 20 % in turn gives exponents 1.9999, −0.9999 and −1.5000.

**A square island under biaxial misfit**

A long strip with biaxial misfit relaxes across its width but stays compressed along its length, so a compact island is the useful case. Let **v** be the displacement measured from the fully relaxed square. It obeys (η/h_g)**v**_t = h_f ∇·σ with stress-free edges. Multiplying by **v** and integrating by parts gives the decay rate of a mode as

(h_f h_g/η) ∫[M(v_x,x² + v_y,y²) + 2νM v_x,x v_y,y + G(v_x,y + v_y,x)²] / ∫(v_x² + v_y²),

where a subscript after the comma is a derivative and G is the shear modulus. Write this rate as c times the strip rate. The misfit excites modes that look the same along x and y.

A trial field v_x = sin(πx/L), v_y = sin(πy/L) has no shear. Its squared-strain terms integrate to Mπ², the cross term to 2νMπ²·(2/π)² = 8νM, and the denominator to L². The lowest such mode therefore satisfies c ≤ 1 + 8ν/π², or 1.23 for ν = 0.28. Minimizing over 64 products of Legendre polynomials gives c = 1.197. Using 36 products instead shifts c by 4×10⁻⁹. This mode carries 96.5 % of the initial squared displacement.

Dividing τ_R by c and keeping κ = 1 + ν in τ_W gives

L* = C h_f²/(h_g ε^(3/2)), C = (3π/4) √c (1 + ν)^(−3/2). (7)

For ν = 0.28, C = 2.356 × 1.094/1.448 = 1.78. The extra compression speeds wrinkling more than the second direction of expansion speeds relaxation, so the square is smaller than the strip.

**How flat is flat?**

Equal times mark a crossover, not a sharp maximum. Wrinkles grow while the stress decays, and what counts is their total amplification. Let T = t/τ_R, let e(T) be the compression at the island centre divided by ε, and let E(T) be the integral of e from 0 to T. For a strip, the diffusion equation with uniform initial compression gives

e(T) = (4/π) Σ (−1)ⁿ exp[−(2n+1)²T]/(2n+1), n = 0, 1, 2, …

When L is many wavelengths, a wrinkle sees a locally uniform force Ne. Put k = qk_m in (4) and use Dk_m² = 2N/3:

s = (h_g³Nk_m⁴/12η)(q⁴e − 2q⁶/3) = (3q⁴e − 2q⁶)/τ_W.

Since τ_R/τ_W = (L/L*)², integration over time gives

ln(gain) = (L/L*)² (3q⁴E − 2q⁶T).

At fixed T the derivative with respect to q² vanishes at q² = E/T, where the bracket equals 3E³/T² − 2E³/T² = E³/T². The largest gain of any wavenumber at any time is therefore

ln(gain) = (L/L*)² J, J = max over T of E³/T². (8)

Setting the derivative of E³/T² to zero gives e = 2E/(3T) = 2q²/3, the compression at which that wave stops growing. Numerically J = 0.454 for the strip, reached at T = 0.86 with q² = 0.81. The square, with e(T) from its breathing modes, has J = 0.476.

An island of width L* thus amplifies its roughness little: for the square, by at most e^0.476 = 1.61. If a gain Γ is tolerable, the largest flat width is

L_Γ = L* √(ln Γ/J). (9)

The scaling with h_f, h_g and ε survives, and the tolerance enters through the square root of a logarithm. For Γ = 10 the factor is √(2.303/0.476) = 2.20.

**Thick glass: the other limit**

Lubrication requires k_m h_g = √(8κε) h_g/h_f ≪ 1. To see what replaces it, let the vertical velocity be f(z) cos kx. Incompressibility gives the horizontal velocity −(f′/k) sin kx, and the horizontal Stokes equation gives the pressure amplitude P = η(f‴ − k²f′)/k². The solution with no slip at the wafer is

f = a(sinh kz − kz cosh kz) + b kz sinh kz.

Write y = kh_g, S = sinh y and K = cosh y. No slip at the stiff film means f′(h_g) = 0, so b = a yS/(S + yK). Substitution gives, at the film,

f = a(S² − y²)/(S + yK), P = −2ηka(SK + y)/(S + yK),

P = −2ηk f (SK + y)/(S² − y²). (10)

The normal viscous stress 2ηf′ vanishes there, so P is the whole normal load. For small y the last fraction is (6/y³)(1 + y²/5), which returns the lubrication law and shows that, under a no-slip film, growth is slower by the factor 1 + y²/5.

For large y the fraction tends to 1. Then s = (Nk − Dk³)/(2η), which peaks at k² = N/(3D) = 4κε/h_f² with

s = Nk/(3η) = 2M(κε)^(3/2)/(3η).

Lateral relaxation still follows (2), divided by c for a square, provided L ≫ h_g. Equal times now give

L² = cπ²(M h_f h_g/η) · 3η/[2M(κε)^(3/2)],

L* = π √(3c/2) √(h_f h_g) (κε)^(−3/4). (11)

In thin glass a thicker layer helps wrinkling more than relaxation, and L* falls as 1/h_g. In thick glass the wrinkling rate no longer depends on h_g while relaxation still quickens, and L* rises as √h_g. At fixed film and strain, L* therefore has a minimum between the two limits. Extending (7) to thick glass misses this.

**Worked example**

Take rough values for a SiGe film with about 30 % Ge on borophosphosilicate glass softened near 800 °C: h_f = 30 nm, h_g = 40 nm, ε = 1.2 %, E = 125 GPa, ν = 0.28 and η = 10¹⁰ Pa s. Figures beyond the second below serve only to check the arithmetic, since the inputs are rough. Then M = 135.6 GPa, κε = 0.01536 and N = 62.5 N/m. The bare scale is

h_f²/(h_g ε^(3/2)) = 900/(40 × 0.001315) nm = 17.1 μm.

A strip with uniaxial misfit has L* = 2.356 × 17.1 = 40.3 μm, and a biaxially strained square has L* = 1.78 × 17.1 = 30.5 μm (0.0305 mm). Both times at that square size are

τ_W = (9/16) × 0.0737 s × 0.422/(3.62×10⁻⁶) ≈ 4800 s,

where 0.0737 s is η/M and 0.422 is (h_f/h_g)³.

The wavelength is 538 nm, so the island spans 57 wavelengths. Its threshold strain is 2.5×10⁻⁴ %, and the misfit is about 4800 times larger. The lubrication parameter k_m h_g = 0.47 is only moderately small; the slowing of growth by the factor 1 + 0.47²/5 = 1.044 raises L* by 2.2 %. The finite thickness of the film, left out of the beam model, works the other way. Sliding of its underside speeds growth by 8 % and lowers L* by about 4 %, and shear deformation of the film lowers it by roughly another 3 %. The net width is then about 5 % below (7), near 29 μm.

Tolerating a tenfold gain raises the square to 67 μm and the strip to 90.8 μm. For that strip, equation (8) was tested by a finite-difference calculation of the whole width, with stress diffusing in from the edges and an initial cosine at the best wavenumber, tapered smoothly to zero at the edges. For simplicity the deflection was held at zero there, so this tests the growth in the interior, not the behaviour of a free edge. The central gain was 9.98. The linear theory needs the mean strain taken up by the wrinkles, k²w²/4, to stay well below ε. This means w ≪ 2√ε/k_m, which is about 19 nm for the square and 21 nm for the strip. Growth from 0.3 to 3 nm respects both.

**Comparison with the real system**

SiGe islands on such glass are a real route to relaxed layers, but the glass may be much thicker than 40 nm. With the other inputs held fixed, a thickness of 200 nm gives k_m h_g = 2.3, and lubrication overstates the growth rate by a factor of 2.7. Equation (7) would give 6.1 μm for the square and the thick-glass limit (11) gives 7.5 μm, whereas the Stokes solution under the same thin-beam film gives 10.1 μm (about 9.6 μm when the finite film thickness is allowed for). The thin-layer assumption fails for such glass, which moves the size by a factor of 1.65 relative to (7).

The other effects estimated here are smaller for the 40 nm example. If the film expands more than the wafer by 6×10⁻⁷ per K over 775 K, the added compression lowers L* by 5.5 %. A surface tension of 1 N/m reduces N and raises L* by 2.4 %. For island edges along the cube axes, replacing the isotropic shear modulus by a rough cubic value of 76 GPa, with M and ν fixed, raises L* by 0.2 %. For edges along ⟨110⟩ the same elastic constants raise it by about 3 %, because the film is stiffer in those directions and relaxes faster. With a rough glass shear modulus of 30 GPa, the glass responds elastically for about η/(30 GPa) = 0.33 s, far less than τ_W. Van der Waals forces, for a rough Hamaker constant of 10⁻¹⁹ J, supply 2×10⁻⁶ of the largest buckling stiffness N²/(4D).

Expansion also drags glass outward. With the pressure term dropped, (3) integrates to w = −h_g u_x/2, a thinning of 0.24 nm for expansion in one direction and twice that for the square.

Dislocations, Ge interdiffusion and nonlinear saturation of the wrinkles are outside the model. As a design rule, (7) with (9) applies to square islands with k_m h_g well below one, L many wavelengths, and a stated roughness tolerance. The numerical output lists the main values used here.

Table of computed values

```
film thickness hf = 30 nm, glass thickness hg = 40 nm
misfit strain = 1.20 %, Young modulus = 125 GPa
Poisson ratio = 0.28, viscosity = 1.0e+10 Pa s
plane-strain modulus M = 135.6 GPa
biaxial film force N = 62.5 N/m
Stokes exponents of hf, hg, eps: 1.9999 -0.9999 -1.5000
Stokes prefactor 2.3563, 3 pi/4 = 2.3562
bare scale hf^2/(hg eps^1.5) = 17.12 um
strip (uniaxial misfit) L* = 40.3 um
square eigenvalue ratio c = 1.1970 (1)
shift of c from smaller Ritz basis = 3.7e-09 (1)
participation of slowest square mode = 0.965 (1)
square prefactor C = 1.780 (1)
square (biaxial misfit) L* = 30.5 um
wrinkling time = 4828 s, relaxation time at L* = 4828 s
fastest wavelength = 538 nm
k_m hg = 0.467, L*/wavelength = 56.7
finite-size threshold strain at L* = 2.49e-04 %
misfit strain / threshold strain = 4816
J strip = 0.4538 at T = 0.860, q^2 = 0.808
J square = 0.4758 at T = 0.861, q^2 = 0.821
largest gain of a square at L* = 1.61 (1)
strip width for gain 10 = 90.8 um
simulated gain of that strip = 9.98 (1)
square width for gain 10 = 67.0 um
Neglected effects (factor on square L* unless stated):
  finite glass thickness (Stokes): 1.022
  cubic shear, C44 = 76 GPa: 1.002
  surface tension 1.0 N/m: 1.024
  thermal mismatch 6.0e-07 /K over 775 K: 0.945
  glass Maxwell time (G = 30 GPa) = 0.33 s
  van der Waals/buckling stiffness = 1.9e-06 (1)
  glass thinning under relaxed film = 0.24 nm
Same film on 200 nm glass: k_m hg = 2.34
  lubrication overstates growth by factor 2.73
  square L*: lubrication 6.09 um, Stokes 10.06 um
```
